# Total energy of six noninteracting electrons in a parabolic quantum dot: a numerical check

```python
"""Result under test: six noninteracting spin-1/2 electrons in an isotropic
two-dimensional parabolic dot have ground-state energy 10*hbar*omega,
which is 0.50 eV for hbar*omega = 50 meV, counted from the potential minimum.

Symbols: spacing = hbar*omega (meV); mass_ratio = effective mass / electron mass;
length = sqrt(hbar/(m*omega)) (nm); depth = lateral well depth (meV).
The program also sizes Coulomb repulsion, finite depth, shape anisotropy,
temperature and vertical confinement. Energies are in meV, lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigvalsh, eigvalsh_tridiagonal

# Model inputs: rough typical values for an InAs dot in GaAs
spacing = 50.0
mass_ratio = 0.06
permittivity = 13.0
depth = 300.0
thickness = 5.0
splitting = 4.0

HBAR2_M0 = const.hbar**2 / const.m_e / const.e * 1e21      # meV nm^2
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e12   # meV nm
K_B = const.k / const.e * 1e3                              # meV / K


def dot_levels(energy_x, energy_y, mass, well_depth=None):
    """Six lowest orbital energies from a sinc-function grid in two dimensions."""
    hbar2_m = HBAR2_M0 / mass
    step = 0.45 * np.sqrt(hbar2_m / (0.5 * (energy_x + energy_y)))
    index = np.arange(-14, 15)
    diff = index[:, None] - index[None, :]
    safe = np.where(diff == 0, 1, diff)
    sign = np.where(diff % 2 == 0, 1.0, -1.0)
    kinetic = np.where(diff == 0, np.pi**2 / 3, 2 * sign / safe**2)
    kinetic = kinetic * hbar2_m / (2 * step**2)
    x, y = np.meshgrid(index * step, index * step, indexing="ij")
    potential = ((energy_x * x)**2 + (energy_y * y)**2) / (2 * hbar2_m)
    if well_depth is not None:
        potential = well_depth * (1 - np.exp(-potential / well_depth))
    unit = np.eye(len(index))
    hamiltonian = np.kron(kinetic, unit) + np.kron(unit, kinetic)
    hamiltonian += np.diag(potential.ravel())
    return eigvalsh(hamiltonian, subset_by_index=[0, 5])


def six_electron_energy(levels):
    """Two electrons in each of the three lowest orbitals."""
    return 2 * np.sum(levels[:3])


# Spectrum, shell filling and independence of mass
levels = dot_levels(spacing, spacing, mass_ratio)
total = six_electron_energy(levels)
assert np.allclose(levels, spacing * np.array([1, 2, 2, 3, 3, 3]), atol=1e-5)
assert abs(total - 10 * spacing) < 1e-5
total_other_mass = six_electron_energy(dot_levels(spacing, spacing, 0.5 * mass_ratio))
assert abs(total_other_mass - total) < 1e-5

# Count every six-electron configuration by its energy in units of the spacing
shells = 12
counts = np.zeros((7, 6 * shells + 1), dtype=np.int64)
counts[0, 0] = 1
for nx in range(shells):
    for ny in range(shells - nx):
        quanta = nx + ny + 1
        for spin in (-1, 1):
            for number in range(6, 0, -1):
                counts[number, quanta:] += counts[number - 1, :-quanta]
ground_quanta = int(np.flatnonzero(counts[6])[0])
ground_count = int(counts[6, ground_quanta])
excited_count = int(counts[6, ground_quanta + 1])
assert abs(ground_quanta * spacing - total) < 1e-5
assert ground_count == 1 and excited_count == 4 * 6

# Common wrong answers
without_zero_point = total - 6 * levels[0]
one_dimensional = 2 * sum((n + 0.5) * spacing for n in range(3))

# Weak anisotropy keeps the total; strong anisotropy changes the filling
energy_x, energy_y = spacing - splitting / 2, spacing + splitting / 2
aniso_levels = dot_levels(energy_x, energy_y, mass_ratio)
aniso_total = six_electron_energy(aniso_levels)
assert abs(aniso_total - 5 * (energy_x + energy_y)) < 1e-5
assert abs(aniso_levels[2] - aniso_levels[1] - splitting) < 1e-5
strong_x, strong_y = 0.6 * spacing, 1.4 * spacing
strong_total = six_electron_energy(dot_levels(strong_x, strong_y, mass_ratio))
assert strong_total < 5 * (strong_x + strong_y) - 10


# First-order Coulomb energy from the occupied orbitals, lengths in units of l
def orbitals(x, y):
    s_orbital = np.exp(-(x**2 + y**2) / 2) / np.sqrt(np.pi)
    return np.array([s_orbital, np.sqrt(2) * x * s_orbital, np.sqrt(2) * y * s_orbital])


def pair_function(x1, y1, x2, y2):
    first, second = orbitals(x1, y1), orbitals(x2, y2)
    density_product = 4 * np.sum(first**2, axis=0) * np.sum(second**2, axis=0)
    density_matrix = 2 * np.sum(first * second, axis=0)
    return density_product - density_matrix**2 / 2


nodes, weights = np.polynomial.hermite.hermgauss(8)
full_weights = weights * np.exp(nodes**2)
a, b, c, d = np.meshgrid(nodes, nodes, nodes, nodes, indexing="ij")
w4 = np.einsum("i,j,k,l->ijkl", full_weights, full_weights, full_weights, full_weights)
pair_number = np.sum(w4 * pair_function(a, b, c, d)) / 2
assert abs(pair_number - 15) < 1e-9

angles = 2 * np.pi * np.arange(12) / 12
cx, cy, rel, phi = np.meshgrid(nodes / np.sqrt(2), nodes / np.sqrt(2),
                               nodes * np.sqrt(2), angles, indexing="ij")
w_polar = np.einsum("i,j,k,l->ijkl", full_weights / np.sqrt(2), full_weights / np.sqrt(2),
                    full_weights * np.sqrt(2) / 2, np.full(12, 2 * np.pi / 12))
ux, uy = rel * np.cos(phi), rel * np.sin(phi)
# The area element of the relative coordinate cancels the Coulomb denominator
coulomb_number = np.sum(w_polar * pair_function(cx + ux / 2, cy + uy / 2,
                                                cx - ux / 2, cy - uy / 2)) / 2
assert abs(coulomb_number - 39 / 4 * np.sqrt(np.pi / 2)) < 1e-9
length = np.sqrt(HBAR2_M0 / mass_ratio / spacing)
coulomb_unit = COULOMB / (permittivity * length)
coulomb_energy = coulomb_number * coulomb_unit

# Finite lateral depth: check the leading law in a deep well, then use actual depth
deep = 6000.0
deep_shift = six_electron_energy(dot_levels(spacing, spacing, mass_ratio, deep)) - total
assert abs(deep_shift / (-3.5 * spacing**2 / deep) - 1) < 0.03  # next order in spacing/depth
finite_levels = dot_levels(spacing, spacing, mass_ratio, depth)
finite_shift = six_electron_energy(finite_levels) - total
leading_shift = -3.5 * spacing**2 / depth
assert finite_levels[2] < depth and finite_shift < 0


# Temperature at fixed electron number, for electrons without repulsion
def thermal(temperature):
    excess_quanta = np.arange(counts.shape[1]) - ground_quanta
    boltzmann = counts[6] * np.exp(-excess_quanta * spacing / (K_B * temperature))
    partition = np.sum(boltzmann)
    mean_excess = spacing * np.sum(excess_quanta * boltzmann) / partition
    return mean_excess, boltzmann[ground_quanta] / partition


cold_excess, cold_probability = thermal(77.0)
warm_excess, warm_probability = thermal(300.0)
factor = 24 * np.exp(-spacing / (K_B * 77.0))
cold_estimate = spacing * factor / (1 + factor)
assert abs(cold_excess / cold_estimate - 1) < 0.02  # higher excitations are omitted

# Vertical hard-wall confinement
vertical = np.pi**2 * HBAR2_M0 / (2 * mass_ratio * thickness**2)
points = 500
dz = thickness / (points + 1)
hop = HBAR2_M0 / (2 * mass_ratio * dz**2)
box = eigvalsh_tridiagonal(np.full(points, 2 * hop), np.full(points - 1, -hop),
                           select="i", select_range=(0, 1))
assert abs(box[0] / vertical - 1) < 1e-4
assert abs((box[1] - box[0]) / (3 * vertical) - 1) < 1e-4

print(f"Input level spacing: {spacing:.1f} meV")
print(f"Input effective mass: {mass_ratio:.2f} electron masses")
print(f"Input relative permittivity: {permittivity:.1f} (no unit)")
print(f"Input lateral depth: {depth:.0f} meV")
print(f"Input thickness: {thickness:.1f} nm")
print(f"Input second-shell splitting: {splitting:.1f} meV")
print("Six lowest orbital energies from grid:", np.round(levels, 3), "meV")
print(f"Energy of two first-shell electrons: {2 * levels[0]:.1f} meV")
print(f"Energy of four second-shell electrons: {2 * (levels[1] + levels[2]):.1f} meV")
print(f"Total energy of six electrons: {total:.1f} meV = {total / 1000:.2f} eV")
print(f"Total with half the mass: {total_other_mass:.1f} meV")
print(f"Ground configurations: {ground_count}; first excited: {excited_count}")
print(f"Wrong total without zero-point energy: {without_zero_point:.1f} meV")
print(f"Wrong total from one-dimensional filling: {one_dimensional:.1f} meV")
print(f"Weakly anisotropic quanta: {energy_x:.1f} and {energy_y:.1f} meV")
print(f"Weakly anisotropic total: {aniso_total:.1f} meV")
print(f"Strongly anisotropic quanta: {strong_x:.1f} and {strong_y:.1f} meV")
print(f"Strongly anisotropic total: {strong_total:.1f} meV")
print(f"Oscillator length l: {length:.2f} nm")
print(f"Coulomb energy unit at distance l: {coulomb_unit:.2f} meV")
print(f"Number of electron pairs from pair function: {pair_number:.3f}")
print(f"First-order Coulomb coefficient: {coulomb_number:.4f} (no unit)")
print(f"First-order Coulomb energy: {coulomb_energy:.1f} meV")
print(f"Coulomb energy / noninteracting total: {coulomb_energy / total:.3f}")
print(f"Upper bound with repulsion: {total + coulomb_energy:.1f} meV")
print(f"Finite-depth first and second levels: {finite_levels[0]:.2f}, {finite_levels[1]:.2f} meV")
print(f"Finite-depth total shift, diagonalized: {finite_shift:.1f} meV")
print(f"Finite-depth total shift, leading law: {leading_shift:.1f} meV")
print(f"Thermal energy kT at 77 K and 300 K: {K_B * 77:.2f}, {K_B * 300:.2f} meV")
print(f"Mean thermal excess at 77 K: {cold_excess:.3f} meV")
print(f"Low-temperature estimate at 77 K: {cold_estimate:.3f} meV")
print(f"Ground-state probability at 77 K: {cold_probability:.4f}")
print(f"Mean thermal excess at 300 K: {warm_excess:.1f} meV")
print(f"Ground-state probability at 300 K: {warm_probability:.4f}")
print(f"Hard-wall vertical energy per electron: {vertical:.1f} meV")
print(f"Hard-wall vertical energy for six electrons: {6 * vertical:.0f} meV")
print(f"Hard-wall distance to next vertical subband: {3 * vertical:.0f} meV")
print("all tests passed")
```

It prints:

```
Input level spacing: 50.0 meV
Input effective mass: 0.06 electron masses
Input relative permittivity: 13.0 (no unit)
Input lateral depth: 300 meV
Input thickness: 5.0 nm
Input second-shell splitting: 4.0 meV
Six lowest orbital energies from grid: [ 50. 100. 100. 150. 150. 150.] meV
Energy of two first-shell electrons: 100.0 meV
Energy of four second-shell electrons: 400.0 meV
Total energy of six electrons: 500.0 meV = 0.50 eV
Total with half the mass: 500.0 meV
Ground configurations: 1; first excited: 24
Wrong total without zero-point energy: 200.0 meV
Wrong total from one-dimensional filling: 450.0 meV
Weakly anisotropic quanta: 48.0 and 52.0 meV
Weakly anisotropic total: 500.0 meV
Strongly anisotropic quanta: 30.0 and 70.0 meV
Strongly anisotropic total: 480.0 meV
Oscillator length l: 5.04 nm
Coulomb energy unit at distance l: 21.98 meV
Number of electron pairs from pair function: 15.000
First-order Coulomb coefficient: 12.2198 (no unit)
First-order Coulomb energy: 268.6 meV
Coulomb energy / noninteracting total: 0.537
Upper bound with repulsion: 768.6 meV
Finite-depth first and second levels: 47.89, 93.58 meV
Finite-depth total shift, diagonalized: -29.9 meV
Finite-depth total shift, leading law: -29.2 meV
Thermal energy kT at 77 K and 300 K: 6.64, 25.85 meV
Mean thermal excess at 77 K: 0.636 meV
Low-temperature estimate at 77 K: 0.633 meV
Ground-state probability at 77 K: 0.9873
Mean thermal excess at 300 K: 96.6 meV
Ground-state probability at 300 K: 0.0987
Hard-wall vertical energy per electron: 250.7 meV
Hard-wall vertical energy for six electrons: 1504 meV
Hard-wall distance to next vertical subband: 752 meV
all tests passed
```
